# Where Spin-Orbit Coupling Overtakes Term Splitting in Carbon-like Ions: verification in Python

```python
# RESULT UNDER TEST: in carbon-like ions the leading spin-orbit width of 3P,
# alpha^2 Z^4/32, equals the leading 3P-1D separation, 27 Z/1280 (hartree),
# at x = Z^3 alpha^2 = 27/40.
# Z: nuclear charge; alpha: fine-structure constant; F0, F2, G1: Slater
# integrals; zeta: 2p spin-orbit factor. Energies of the n=2 complex are
# divided by Z, and lengths are multiplied by Z, unless a label says otherwise.
from itertools import combinations
import numpy as np
import mpmath as mp
from scipy.constants import fine_structure, physical_constants
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, eval_legendre, gammaln

alpha = fine_structure
hartree_ev = physical_constants["Hartree energy in eV"][0]


def gauss(n, lo, hi):
    y, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (y + 1) / 2, w * (hi - lo) / 2


r, wr = gauss(200, 0.0, 100.0)
t, wt = gauss(120, 0.0, 1.0)
rt = r[:, None] * t[None, :]


def orbital(kind, radius, charge=1.0):
    q = charge * radius
    if kind == 0:      # 1s
        p = 2 * q * np.exp(-q)
    elif kind == 1:    # 2s
        p = q * (1 - q / 2) * np.exp(-q / 2) / np.sqrt(2)
    else:              # 2p
        p = q**2 * np.exp(-q / 2) / np.sqrt(24)
    return np.sqrt(charge) * p


def slater(k, f, g):
    # double radial integral of f(r1) g(r2) r_less^k / r_greater^(k+1)
    inner_f = f(rt) @ (wt * t**k)
    inner_g = g(rt) @ (wt * t**k)
    return np.sum(wr * (f(r) * inner_g + g(r) * inner_f))


def pair(i, j, charge=1.0):
    return lambda q: orbital(i, q, charge) * orbital(j, q, charge)


radial = np.zeros((3, 3, 3, 3, 3))
pairs = [(i, j) for i in range(3) for j in range(i, 3)]
for k in range(3):
    for i, j in pairs:
        for m, n in pairs:
            val = slater(k, pair(i, j), pair(m, n))
            for a, b in ((i, j), (j, i)):
                for c, d in ((m, n), (n, m)):
                    radial[k, a, b, c, d] = val
F2 = radial[2, 2, 2, 2, 2]
G1 = radial[1, 1, 2, 1, 2]
assert abs(F2 - 45 / 512) < 1e-9 and abs(G1 - 45 / 512) < 1e-9
assert abs(slater(2, pair(2, 2, 3.0), pair(2, 2, 3.0)) - 3 * F2) < 1e-8
zeta1 = 0.5 * np.sum(wr * orbital(2, r)**2 / r**3)
zeta3 = 0.5 * 3 * np.sum(wr * orbital(2, r, 3.0)**2 / r**3)
assert abs(zeta1 - 1 / 48) < 1e-9 and abs(zeta3 / zeta1 - 81) < 1e-6

# Coulomb integrals over 1s, 2s, 2px, 2py, 2pz with angular quadrature
ct, wc = gauss(6, -1.0, 1.0)
phi = 2 * np.pi * np.arange(8) / 8
cc, pp = np.meshgrid(ct, phi, indexing="ij")
st = np.sqrt(1 - cc**2)
unit = np.array([st * np.cos(pp), st * np.sin(pp), cc]).reshape(3, -1)
wa = np.repeat(wc, 8) * 2 * np.pi / 8
flat = np.full(unit.shape[1], 1 / np.sqrt(4 * np.pi))
ang = np.vstack([flat, flat, np.sqrt(3 / (4 * np.pi)) * unit])
prod = np.einsum("ai,bi,i->abi", ang, ang, wa)
kind = np.array([0, 1, 2, 2, 2])
coulomb = np.zeros((5, 5, 5, 5))
for k in range(3):
    pk = eval_legendre(k, unit.T @ unit)
    angular = np.einsum("abi,ij,cdj->abcd", prod, pk, prod, optimize=True)
    coulomb += angular * radial[k][np.ix_(kind, kind, kind, kind)]
core = 2 * coulomb[0, 0] - coulomb[0, :, 0, :]
core_s, core_p = core[1, 1], core[2, 2]

# All determinants of four electrons in the eight n=2 spin orbitals
dets = [sum(1 << q for q in c) for c in combinations(range(8), 4)]
place = {d: i for i, d in enumerate(dets)}
move = np.zeros((8, 8, 70, 70))
for col, d in enumerate(dets):
    for q in range(8):
        if not d >> q & 1:
            continue
        e = d ^ (1 << q)
        sign_q = (-1)**bin(d & ((1 << q) - 1)).count("1")
        for p in range(8):
            if e >> p & 1:
                continue
            sign_p = (-1)**bin(e & ((1 << p) - 1)).count("1")
            move[p, q, place[e | (1 << p)], col] = sign_q * sign_p


def many_body(one):
    return np.einsum("pq,pqij->ij", one, move)


excite = [[move[2*a, 2*b] + move[2*a+1, 2*b+1] for b in range(4)]
          for a in range(4)]
repulsion = np.zeros((70, 70))
for a in range(4):
    for b in range(4):
        repulsion += core[a+1, b+1] * excite[a][b]
        for c in range(4):
            for d in range(4):
                g = coulomb[a+1, b+1, c+1, d+1]
                if abs(g) > 1e-13:
                    two = excite[a][b] @ excite[c][d]
                    if b == c:
                        two = two - excite[a][d]
                    repulsion += 0.5 * g * two

sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
orb = np.zeros((3, 4, 4), complex)
for k, i, j in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    orb[k, i+1, j+1] = -1j
    orb[k, j+1, i+1] = 1j
l_one = [np.kron(m, np.eye(2)) for m in orb]
s_one = [np.kron(np.eye(4), m / 2) for m in sigma]
p_only = np.kron(np.diag([0, 1, 1, 1]), np.eye(2))
l_dot_s = sum(a @ b for a, b in zip(l_one, s_one))
number_p32 = many_body((2 / 3) * (p_only + l_dot_s))
L = [many_body(m) for m in l_one]
S = [many_body(m) for m in s_one]
L2 = sum(m @ m for m in L)
S2 = sum(m @ m for m in S)
J2 = sum((a + b) @ (a + b) for a, b in zip(L, S))
n_2s = np.rint(np.diag(excite[0][0]))
odd = np.diag(n_2s % 2)
not_s2 = np.diag(2 - n_2s)


def subspace(label, value):
    w, v = np.linalg.eigh(label)
    return v[:, np.abs(w - value) < 1e-6]


# Derived two-by-two term energies against the determinant calculation
Fss, Fsp, Fpp = 77 / 512, 83 / 512, 93 / 512
f2, g1 = 45 / 512, 45 / 512
term_energy = {}
for name, ll, ss, c2, v in (("3P", 1, 1, -5, g1 / 3), ("1D", 2, 0, 1, g1 / 3),
                            ("1S", 0, 0, 10, 2 * g1 / 3)):
    low = (Fss + 4*Fsp - 2*g1/3 + Fpp + c2*f2/25 + 2*core_s + 2*core_p)
    high = 6*Fpp + (c2 - 10)*f2/25 + 4*core_p
    expected = np.linalg.eigvalsh([[low, v], [v, high]])
    basis = subspace(L2 + 10*S2 + 100*odd, ll*(ll+1) + 10*ss*(ss+1))
    found = np.linalg.eigvalsh(basis.conj().T @ repulsion @ basis)
    assert np.allclose([found[0], found[-1]], expected, atol=1e-8)
    term_energy[name] = found[0]
    distance = high - low
gap = term_energy["1D"] - term_energy["3P"]
assert abs(gap - 27 / 1280) < 1e-8
drop_v2 = np.hypot(distance / 2, g1 / 3) - distance / 2
drop_v0 = np.hypot(distance / 2, 2 * g1 / 3) - distance / 2


def levels(x, J, pure=False):
    basis = subspace(J2 + 100 * (not_s2 if pure else odd), J * (J + 1))
    h = repulsion + x / 32 * number_p32
    e, v = np.linalg.eigh(basis.conj().T @ h @ basis)
    first = basis @ v[:, 0]
    singlet = 1 - (first.conj() @ S2 @ first).real / 2
    return e[::2*J+1], singlet


tiny = 1e-6
width_pure = (levels(tiny, 2, True)[0][0] - levels(tiny, 0, True)[0][0]) / tiny
width_full = (levels(tiny, 2)[0][0] - levels(tiny, 0)[0][0]) / tiny
reduction = distance / np.sqrt(distance**2 + 4 * (g1 / 3)**2)
assert abs(width_pure * 32 - 1) < 1e-4
assert abs(width_full * 32 - reduction) < 1e-4

x_cross = gap / width_pure
assert abs(x_cross - 27 / 40) < 1e-4
x_cross = 27 / 40
z_cross = (x_cross / alpha**2)**(1 / 3)
z_mixed = (x_cross / reduction / alpha**2)**(1 / 3)
weight_pure = levels(x_cross, 2, True)[1]
weight_full = levels(x_cross, 2)[1]
assert abs(weight_pure - (1 - 1 / np.sqrt(3)) / 2) < 1e-7
half_pure = brentq(lambda x: levels(x, 2, True)[1] - 0.5, 0.5, 8)
half_full = brentq(lambda x: levels(x, 2)[1] - 0.5, 0.5, 8)
assert abs(half_pure - 81 / 40) < 1e-6

# Point-nucleus Dirac energies, in units of the electron rest energy
mp.mp.dps = 40


def dirac(za, j_half):
    k = mp.mpf(j_half + 1) / 2
    depth = 2 - k + mp.sqrt(k**2 - za**2)
    return 1 / mp.sqrt(1 + (za / depth)**2)


def dirac_ratio(za):
    za = mp.mpf(za)
    return (dirac(za, 3) - dirac(za, 1)) * 32 / za**4


small = mp.mpf("0.01")
assert abs(dirac_ratio(small) - 1) < 1e-4
assert abs((dirac_ratio(small) - 1) / small**2 - mp.mpf(5) / 8) < 1e-3

# 2p electron in -1/r + lam*v(r), lam = 1/Z, in a Laguerre basis
size = 14


def laguerre_basis(q):
    return np.array([q**2 * np.exp(-q / 2) * eval_genlaguerre(k, 4, q)
                     * np.exp(0.5 * (gammaln(k + 1) - gammaln(k + 5)))
                     for k in range(size)])


on_r = laguerre_basis(r)
on_rt = laguerre_basis(rt)
slope = (2 / r - 0.5) * on_r
for k in range(1, size):
    slope[k] -= (r**2 * np.exp(-r / 2) * eval_genlaguerre(k - 1, 5, r)
                 * np.exp(0.5 * (gammaln(k + 1) - gammaln(k + 5))))
kinetic = 0.5 * (slope * wr) @ slope.T + (on_r * (wr / r**2)) @ on_r.T


def screened(lam, v, dv):
    h = kinetic + (on_r * (wr * (-1 / r + lam * v))) @ on_r.T
    c = np.linalg.eigh(h)[1][:, 0]
    dens = (c @ on_r)**2
    dens_rt = np.tensordot(c, on_rt, axes=1)**2
    zeta = 0.5 * np.sum(wr * dens / r * (1 / r**2 + lam * dv))
    f2_value = 2 * np.sum(wr * dens * (dens_rt @ (wt * t**2)))
    return np.array([zeta, f2_value])


def coefficients(v, dv):
    h = 1e-3
    change = screened(h, v, dv) - screened(-h, v, dv)
    return -change / (2 * h) / screened(0.0, v, dv)


assert np.allclose(coefficients(1 / r, -1 / r**2), [4, 1], atol=1e-4)


def charge_density(q):
    return (2 * orbital(0, q)**2 + 2 * orbital(1, q)**2 + orbital(2, q)**2)


inside = r * (charge_density(rt) @ wt)
total_inverse = np.sum(wr * charge_density(r) / r)
hartree_v = inside / r + total_inverse - charge_density(rt) @ (wt / t)
hartree_dv = -inside / r**2
a_so, b_el = coefficients(hartree_v, hartree_dv)
z_linear = z_cross + (a_so - b_el) / 3
start = screened(0.0, hartree_v, hartree_dv)


def screened_ratio(z):
    factor = screened(1 / z, hartree_v, hartree_dv) / start
    return z**3 * alpha**2 / x_cross * factor[0] / factor[1]


z_screened = brentq(lambda z: screened_ratio(z) - 1, 15, 60)
assert a_so > b_el and z_screened > z_cross
assert abs(z_screened - z_linear) < 1.0   # neglected higher powers of 1/Z

print(f"alpha = {alpha:.9f}; 1/alpha^2 = {1/alpha**2:.2f} (no unit)")
print(f"F2(2p,2p)/Z = {F2:.7f} hartree")
print(f"G1(2s,2p)/Z = {G1:.7f} hartree")
print(f"zeta/(alpha^2 Z^4) = {zeta1:.7f} hartree")
print(f"core energy of 2s, divided by Z = {core_s:.6f} hartree")
print(f"core energy of 2p, divided by Z = {core_p:.6f} hartree")
print(f"configuration distance D/Z = {distance:.6f} hartree")
print(f"mixing drop of 3P and 1D, divided by Z = {drop_v2:.6f} hartree")
print(f"mixing drop of 1S, divided by Z = {drop_v0:.6f} hartree")
print(f"3P-1D separation/Z = {gap:.7f} hartree")
print(f"1D-1S separation/Z = {term_energy['1S']-term_energy['1D']:.6f} hartree")
print(f"3P width/(alpha^2 Z^4), pure 2s2 2p2 = {width_pure:.6f} hartree")
print(f"width factor from 2p4 admixture = {reduction:.5f} (no unit)")
print(f"crossing x = {x_cross:.4f}; Z = {z_cross:.2f} (no unit)")
print(f"crossing Z with 2p4 admixture = {z_mixed:.2f} (no unit)")
energy = 27 / 1280 * z_cross
print(f"common splitting at leading crossing = {energy:.4f} hartree")
print(f"common splitting at leading crossing = {energy*hartree_ev:.2f} eV")
print(f"lower J=2 singlet weight there, pure = {weight_pure:.4f} (no unit)")
print(f"lower J=2 singlet weight there, full = {weight_full:.4f} (no unit)")
for label, x_half in (("pure", half_pure), ("full", half_full)):
    z_half = (x_half / alpha**2)**(1 / 3)
    print(f"equal J=2 weights, {label}: x = {x_half:.4f}, Z = {z_half:.2f}")
print(f"Dirac/leading fine structure at crossing = "
      f"{float(dirac_ratio(z_cross*alpha)):.4f} (no unit)")
print(f"screening coefficient a of zeta = {a_so:.3f} (no unit)")
print(f"screening coefficient b of F2 = {b_el:.3f} (no unit)")
print(f"crossing Z with linear screening shift = {z_linear:.2f} (no unit)")
print(f"crossing Z in screened model = {z_screened:.2f} (no unit)")
z_p = 15
x_p = z_p**3 * alpha**2
print(f"P9+: Z = {z_p}, x = {x_p:.4f} (no unit)")
print(f"P9+: leading 3P-1D separation = {27/1280*z_p:.4f} hartree")
print(f"P9+: leading 3P width = {alpha**2*z_p**4/32:.4f} hartree")
print(f"P9+: leading width/separation = {x_p/x_cross:.3f} (no unit)")
print(f"P9+: screened width/separation = {screened_ratio(z_p):.3f} (no unit)")
print(f"P9+: lower J=2 singlet weight, full = {levels(x_p,2)[1]:.4f} (no unit)")
print("OK")
```

It prints:

```
alpha = 0.007297353; 1/alpha^2 = 18778.87 (no unit)
F2(2p,2p)/Z = 0.0878906 hartree
G1(2s,2p)/Z = 0.0878906 hartree
zeta/(alpha^2 Z^4) = 0.0208333 hartree
core energy of 2s, divided by Z = 0.397805 hartree
core energy of 2p, divided by Z = 0.468526 hartree
configuration distance D/Z = 0.274254 hartree
mixing drop of 3P and 1D, divided by Z = 0.003095 hartree
mixing drop of 1S, divided by Z = 0.011994 hartree
3P-1D separation/Z = 0.0210938 hartree
1D-1S separation/Z = 0.022741 hartree
3P width/(alpha^2 Z^4), pure 2s2 2p2 = 0.031250 hartree
width factor from 2p4 admixture = 0.97793 (no unit)
crossing x = 0.6750; Z = 23.32 (no unit)
crossing Z with 2p4 admixture = 23.49 (no unit)
common splitting at leading crossing = 0.4918 hartree
common splitting at leading crossing = 13.38 eV
lower J=2 singlet weight there, pure = 0.2113 (no unit)
lower J=2 singlet weight there, full = 0.2058 (no unit)
equal J=2 weights, pure: x = 2.0250, Z = 33.63
equal J=2 weights, full: x = 2.0546, Z = 33.79
Dirac/leading fine structure at crossing = 1.0184 (no unit)
screening coefficient a of zeta = 8.625 (no unit)
screening coefficient b of F2 = 3.024 (no unit)
crossing Z with linear screening shift = 25.18 (no unit)
crossing Z in screened model = 25.34 (no unit)
P9+: Z = 15, x = 0.1797 (no unit)
P9+: leading 3P-1D separation = 0.3164 hartree
P9+: leading 3P width = 0.0842 hartree
P9+: leading width/separation = 0.266 (no unit)
P9+: screened width/separation = 0.166 (no unit)
P9+: lower J=2 singlet weight, full = 0.0172 (no unit)
OK
```
